# Carriers scattered by random point dipoles: total rate, momentum relaxation and mobility

## Problem

Carriers of charge $\pm e$ and isotropic parabolic mass $m$ move through a medium of dielectric constant $\kappa$. It contains $N$ fixed point dipoles per unit volume, each of moment $p$. Their orientations are independent of one another and uniformly distributed over the sphere. Scattering is elastic, conserves spin, and is treated in the lowest Born approximation. Nothing screens the dipoles.

Atomic units are used in the algebra ($\hbar=e=m_e=4\pi\varepsilon_0=1$), and $T$ in formulas stands for $k_BT$.

(a) Find the orientation-averaged squared matrix element for momentum transfer $\mathbf q$.

(b) Find the total scattering rate when angles below $\theta_{\min}$ are left out. What happens as $\theta_{\min}\to0$?

(c) Find the momentum relaxation time $\tau_m(E)$, and show why it is the time that governs the current.

(d) Find the mobility of a nondegenerate carrier gas and its dependence on temperature.

(e) Decide whether the behaviour in (b) and (c) is an artefact of the Born approximation.

(f) Evaluate the results for $m=0.1$, $\kappa=12$, $p=10$ e Å, $N=2\times10^{17}$ cm$^{-3}$ at 50 K, and estimate what the model neglects.

## Solution

### (a) The matrix element

A dipole at the origin gives the carrier the potential energy $U(\mathbf r)=\pm\,\mathbf p\cdot\mathbf r/(\kappa r^3)$. The sign of the charge drops out of $|U|^2$, so I take the plus sign. We need

$$U_{\mathbf q}=\frac1\kappa\int d^3r\,e^{-i\mathbf q\cdot\mathbf r}\,\frac{\mathbf p\cdot\mathbf r}{r^3}.$$

Put the polar axis along $\mathbf q$ and let $u$ be the cosine of the angle between $\mathbf r$ and $\mathbf q$. The azimuthal integral removes the part of $\mathbf p$ perpendicular to $\mathbf q$ and leaves $2\pi(\mathbf p\cdot\hat{\mathbf q})u$. The factor $r^2$ of the volume element cancels the $1/r^2$ of the potential:

$$U_{\mathbf q}=\frac{2\pi\,\mathbf p\cdot\hat{\mathbf q}}{\kappa}\int_0^R dr\int_{-1}^{1}du\,u\,e^{-iqru}.$$

Only the odd part of the exponential survives, so with $z=qr$

$$\int_{-1}^1 u\,e^{-izu}du=-2i\,\frac{\sin z-z\cos z}{z^2}=2i\,\frac{d}{dz}\frac{\sin z}{z}.$$

The radial integral is now elementary. Since $\sin z/z$ runs from 1 at $z=0$ to $\sin(qR)/(qR)$,

$$U_{\mathbf q}=-\frac{4\pi i\,\mathbf p\cdot\mathbf q}{\kappa q^2}\left[1-\frac{\sin qR}{qR}\right]\;\longrightarrow\;-\frac{4\pi i\,\mathbf p\cdot\mathbf q}{\kappa q^2}\qquad(R\to\infty).$$

For many dipoles at positions $\mathbf r_j$, the squared matrix element contains the products $\langle(\mathbf p_i\cdot\mathbf q)(\mathbf p_j\cdot\mathbf q)\rangle e^{-i\mathbf q\cdot(\mathbf r_i-\mathbf r_j)}$. For $i\ne j$ the average factorizes into two zeros, because the orientations are independent and have zero mean. The cross terms vanish even if the positions are correlated, and the dipoles scatter independently. For $i=j$, the mean squared cosine over a sphere is $1/3$, so $\langle(\mathbf p\cdot\mathbf q)^2\rangle=p^2q^2/3$. Per dipole,

$$\langle|U_{\mathbf q}|^2\rangle=\frac{16\pi^2p^2}{3\kappa^2q^2}.\tag{1}$$

A charge would give $q^{-4}$ and a short-range defect $q^0$; the dipole lies between them.

### (b) The total rate

In a volume $V$ there are $NV$ dipoles, and plane-wave normalization gives each squared matrix element a factor $1/V^2$. The final states contribute $V\int d^3k'/(2\pi)^3$, so $V$ cancels:

$$\frac1{\tau_{\rm tot}}=2\pi N\int\frac{d^3k'}{(2\pi)^3}\,\langle|U_{\mathbf q}|^2\rangle\,\delta(E'-E).$$

From $E'=k'^2/2m$ we have $k'^2dk'=mk'\,dE'$. The delta function sets $k'=k$ and leaves $mk\int d\Omega$. With $u=\cos\theta$ now the cosine of the scattering angle, $d\Omega=2\pi\,du$, and

$$\frac1{\tau_{\rm tot}}=\frac{Nmk}{2\pi}\int du\,\langle|U_{\mathbf q}|^2\rangle .$$

On the energy shell $q^2=|\mathbf k'-\mathbf k|^2=2k^2(1-u)$. Inserting (1),

$$\frac1{\tau_{\rm tot}}=\frac{4\pi Nmp^2}{3\kappa^2k}\int_{-1}^{\cos\theta_{\min}}\frac{du}{1-u}.\tag{2}$$

The integral is $\ln[2/(1-\cos\theta_{\min})]$. Because $1-\cos\theta_{\min}=2\sin^2(\theta_{\min}/2)$, it equals $2\ln[1/\sin(\theta_{\min}/2)]$, and

$$\frac1{\tau_{\rm tot}(\theta_{\min})}=\frac{8\pi Nmp^2}{3\kappa^2k}\,\ln\frac1{\sin(\theta_{\min}/2)}.\tag{3}$$

This diverges logarithmically as $\theta_{\min}\to0$. At small angles each decade of angle adds the same amount.

A straight-line estimate shows where the divergence comes from. A carrier of speed $v=k/m$ passing a dipole at impact vector $\mathbf b$ collects the phase

$$\varphi=\frac1v\int_{-\infty}^{\infty}dz\,\frac{\mathbf p\cdot\mathbf b}{\kappa(b^2+z^2)^{3/2}}=\frac{2\,\mathbf p\cdot\hat{\mathbf b}}{\kappa vb};$$

the component of $\mathbf p$ along the path integrates to zero. The cross-section is $\int d^2b\,|1-e^{i\varphi}|^2\approx\int d^2b\,\varphi^2$ when $\varphi$ is small. Averaging over orientation gives

$$\int2\pi b\,db\,\frac{4p^2}{3\kappa^2v^2b^2}=\frac{8\pi p^2}{3\kappa^2v^2}\int\frac{db}{b}.$$

Multiplied by $Nv$, this has the prefactor of (3). The logarithm therefore counts distant passages, each of which barely deflects the carrier.

### (c) Momentum relaxation

Let a weak uniform force $\mathbf F$ act on the carriers. To first order in $\mathbf F$, the steady distribution is $f=f_0(E)+f_1(\mathbf k)$ with

$$\mathbf F\cdot\mathbf v\,\frac{df_0}{dE}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\,[f_1(\mathbf k')-f_1(\mathbf k)].$$

The part $f_0$ cancels on the right because collisions are elastic. Try $f_1=A(E)\,\mathbf F\cdot\mathbf k$. The averaged rate $W$ depends on $\theta$ alone at given energy, so the azimuthal average replaces $\mathbf k'$ by $\mathbf k\cos\theta$. The right side becomes $-f_1/\tau_m$, with

$$\frac1{\tau_m}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta),\qquad f_1=-\tau_m\,\mathbf F\cdot\mathbf v\,\frac{df_0}{dE}.\tag{4}$$

Scattering out of and into a state each diverge, but the current depends on their difference. One keeps $\theta_{\min}$ finite, subtracts, and then lets it go to zero. Multiplying the integrand of (2) by $1-u$ cancels its denominator. The integral is then $\int_{-1}^1du=2$, so

$$\boxed{\;\tau_m=\frac{3\kappa^2k}{8\pi Nmp^2}=\frac{3\kappa^2\sqrt{2mE}}{8\pi Nmp^2}\;\propto\sqrt E\;}\tag{5}$$

and (3) reads $1/\tau_{\rm tot}=(1/\tau_m)\ln[1/\sin(\theta_{\min}/2)]$.

The same calculation for a disturbance shaped like the Legendre polynomial $P_l$ replaces $1-u$ by $1-P_l(u)$:

$$\frac{\tau_m}{\tau_l}=I_l=\frac12\int_{-1}^1\frac{1-P_l(u)}{1-u}\,du .$$

To evaluate it, write the recurrence $(2j+1)uP_j=(j+1)P_{j+1}+jP_{j-1}$ as

$$(2j+1)(1-u)P_j=(j+1)(P_j-P_{j+1})-j(P_{j-1}-P_j).$$

Summed from $j=0$ to $l-1$, the right side telescopes to $l(P_{l-1}-P_l)$. Dividing by $l(1-u)$ and integrating leaves the $j=0$ term alone, since $\int P_j\,du=0$ for $j\ge1$. Hence $I_l-I_{l-1}=1/l$. With $I_0=0$ this gives

$$\frac{\tau_m}{\tau_l}=1+\frac12+\dots+\frac1l .$$

The first four values are 1, 1.5, 1.833 and 2.083. Every smooth angular pattern decays at a finite rate. Finer patterns decay faster, with a rate that grows as $\ln l$. A perfectly sharp beam contains all $l$, which is how the divergent total rate appears in the kinetics.

### (d) Mobility

The mean velocity follows from (4) by summing $\mathbf v f_1$ over states and dividing by the sum of $f_0$. Isotropy replaces $v_iv_j$ by $\delta_{ij}v^2/3$. For nondegenerate carriers $f_0\propto e^{-E/T}$, so $-df_0/dE=f_0/T$. With $k^2dk\propto E^{1/2}dE$ and $v^2=2E/m$,

$$\mu=\frac{2}{3mT}\,\frac{\int_0^\infty E^{3/2}\,\tau_m(E)\,e^{-E/T}dE}{\int_0^\infty E^{1/2}\,e^{-E/T}dE}.$$

Let $x=E/T$ and $\tau_m=\tau_T\,x^{1/2}$, where $\tau_T=\tau_m(E{=}T)$. The numerator contains $\int x^2e^{-x}dx=2$ and the denominator $\int x^{1/2}e^{-x}dx=\sqrt\pi/2$. The powers of $T$ outside $\tau_T$ cancel:

$$\mu=\frac{2\tau_T}{3m}\cdot\frac{2}{\sqrt\pi/2}=\frac{8}{3\sqrt\pi}\,\frac{\tau_T}{m}.\tag{6}$$

Inserting $\tau_T=3\kappa^2\sqrt{2mT}/(8\pi Nmp^2)$,

$$\boxed{\;\mu=\frac{\sqrt2\,\kappa^2\,T^{1/2}}{\pi^{3/2}\,N\,m^{3/2}\,p^2}\;}\tag{7}$$

The $T^{1/2}$ law requires that $N$, $p$, $\kappa$ and $m$ do not change with temperature and that dipoles dominate the scattering.

The exponent can be placed among its neighbours. If $\langle|U|^2\rangle\propto q^{-s}$, the momentum rate is proportional to

$$k\cdot k^{-s}\int_{-1}^1(1-u)^{1-s/2}\,du .$$

The integral converges for $s<4$, so $\tau_m\propto k^{s-1}$ and $\mu\propto T^{(s-1)/2}$. Temperature-independent short-range defects ($s=0$) give $T^{-1/2}$ and dipoles ($s=2$) give $T^{1/2}$. For charges ($s=4$) the momentum rate itself diverges logarithmically. A cutoff such as screening is then essential, and the power $T^{3/2}$ is modified by a logarithm.

### (e) Beyond the Born approximation

Measure length in units of $1/k$, with $\boldsymbol\rho=k\mathbf r$. The Schrödinger equation for one dipole becomes

$$\left[-\nabla_\rho^2+\beta\,\frac{\cos\gamma}{\rho^2}\right]\psi=\psi,\qquad\beta=\frac{2mp}{\kappa},$$

where $\gamma$ is the angle between $\mathbf r$ and $\mathbf p$. The energy has disappeared. If the behaviour at the origin introduces no length either, every angular cross-section is a function of angle and $\beta$ divided by $k^2$. The momentum rate $Nv\sigma_{\rm tr}$, with $\sigma_{\rm tr}$ the cross-section weighted by $1-\cos\theta$, is then proportional to $1/k$. Thus $\tau_m\propto\sqrt E$ and $\mu\propto T^{1/2}$ survive beyond the Born approximation; only the prefactor changes.

The condition at the origin sets the limit. Let $\lambda$ be an eigenvalue of the angular operator $L^2+\beta\cos\gamma$. Near the origin the radial function $\rho\psi$ behaves as $\rho^{1/2\pm\nu}$ with $\nu^2=\lambda+1/4$. For $\nu^2>0$ one takes the regular solution, with the larger power. When the lowest $\lambda$ falls below $-1/4$, both powers oscillate without limit, and the finite size of the dipole must enter. This happens at $\beta=1.279$. Below that value a finite length $d$ still enters, as a correction of order $(kd)^{2\nu}$ that decays ever more slowly as $\nu\to0$. At $\beta=1$, $\sigma_{\rm tr}$ is 1.32 times the Born value for a point dipole, but 1.26, 1.23 and 1.19 times for a pair of charges with $kd=0.05$, 0.1 and 0.2. The exact $\sqrt E$ law is thus a property of the point dipole, and a real pair follows it closely only when $\beta$ is well below the critical value and $kd$ is small.

Diagonalizing the angular operator gives the scattering without a Born expansion. At $\beta=0.01$, $\sigma_{\rm tr}$ agrees with the Born value to about 0.1 %; this residue comes from truncating the partial-wave sum, and the true deviation is about $2\times10^{-5}$. At $\beta=0.315$, the value of part (f), it is 2.2 % larger. The total cross-section still diverges there: raising the highest angular momentum from 10 to 20 adds 0.669 of the Born $\sigma_{\rm tr}$, which agrees to three digits with $\frac1{11}+\dots+\frac1{20}$. Halving the smallest angle in (3) would add nearly the same, $\ln2=0.693$. The divergence of the one-dipole cross-section belongs to the unscreened $1/r^2$ potential and is not produced by the Born approximation. It does not mean that a beam in the medium is lost at once. To lowest order in the scattering, the probability of having left the initial state after a finite time $t$ is finite. For $t$ much longer than $\hbar/E$ it grows as $t\ln t$ instead of $t$, so dividing it by $t$ does not give the constant rate that the golden rule assumes.

### (f) Numbers

The parameters are round values for a model direct-gap semiconductor in which donors and acceptors sit in close pairs 10 Å apart.

**Relaxation time.** With $\hbar^2/m_e=7.62$ eV Å$^2$, we have $\hbar^2/m=76.2$ eV Å$^2$. At $E=k_BT=0.004309$ eV,

$$k=\sqrt{\frac{2\times0.004309}{76.2}}=0.01063\ \text{Å}^{-1}.$$

The strength of the dipole potential is $C=e^2d/(4\pi\varepsilon_0\kappa)=14.40\times10/12=12.0$ eV Å$^2$, with $d$ the pair length. The density is $2\times10^{-7}$ Å$^{-3}$. Restoring units in (5),

$$\frac{\hbar}{\tau_m}=\frac{8\pi}{3}\,\frac{NC^2}{(\hbar^2/m)\,k}=\frac{8.378\times2\times10^{-7}\times144}{76.2\times0.01063}=2.98\times10^{-4}\ \text{eV},$$

so $\tau_m=2.21$ ps and $1/\tau_m=0.452$ ps$^{-1}$.

**Total rate.** For angles above 1°, (3) gives $0.452\times\ln(1/\sin0.5°)=0.452\times4.74=2.14$ ps$^{-1}$. Lowering the cutoff to 0.1° and then 0.01° gives 3.19 and 4.23 ps$^{-1}$. Each decade adds $0.452\ln10=1.04$ ps$^{-1}$, while $\tau_m$ stays fixed.

**Mobility.** The thermal average in (6) is $1.505\times2.21=3.326$ ps, and

$$\mu=\frac{1.759\times10^{11}\times3.326\times10^{-12}}{0.1}=5.85\ \text{m}^2/\text{Vs}=5.85\times10^4\ \text{cm}^2/\text{Vs}.$$

At 25 K and 100 K, with everything else fixed, the dipole mobility is $4.14\times10^4$ and $8.27\times10^4$ cm$^2$/Vs. A fourfold rise in temperature doubles it.

**Screening.** With $10^{14}$ electrons per cm$^3$ the Debye length is $L=1690$ Å. Screening multiplies (1) by $q^4/(q^2+L^{-2})^2$. Setting $t=q^2L^2$ and $b=4k^2L^2$, the total rate in units of $1/\tau_m$ becomes finite:

$$\frac12\int_0^b\frac{t\,dt}{(1+t)^2}=\frac12\left[\ln(1+b)-\frac b{1+b}\right].$$

Here $2kL=2\times0.010634\times1690.4=35.95$, so $b\approx1290$ and the result is 3.08. The momentum rate is multiplied by

$$\frac1b\int_0^b\frac{t^2dt}{(1+t)^2}=1-\frac{2\ln(1+b)}b+\frac1{1+b}\approx0.990 .$$

After thermal averaging the mobility rises by 0.6 %. A sphere of radius $L$ holds only about two electrons, so the Debye form is rough here. Halving $L$ would raise the mobility by 1.8 % instead of 0.6 %. In this model, screening makes the total rate finite but hardly touches the current.

**Finite pair length.** Two charges $\pm e$ a distance $d$ apart replace $(qd)^2/3$ by $2[1-\sin(qd)/(qd)]\approx\frac{(qd)^2}3\left[1-\frac{(qd)^2}{20}\right]$. In the momentum rate the mean of $q^2$ is $2k^2$, so the reduction is $(kd)^2/10$. The mobility weight $x^2e^{-x}$ has mean $x=3$, which gives a rise of $3\times(0.106)^2/10=0.34$ %.

**Other corrections to the dipole mobility.** Higher Born orders lower it by 2.2 % for a point dipole. This does not simply add to the finite-length correction: for the 10 Å pair treated to all orders, the two effects together lower the mobility by about 1.4 %. A nonparabolic band $E(1+\alpha E)=k^2/2m$ with $\alpha=1/E_g$ and a 1.5 eV gap lowers it by 2.7 % (2.2 % with $\alpha=(1-m)^2/E_g$) if the change of the Bloch functions with $\mathbf k$ is ignored, and degeneracy raises it by 0.02 %. The product of $k$ and the mean free path is 29 at $E=k_BT$. It falls below 1 for slow carriers, where independent collisions are not a sound picture, but these supply only about $2\times10^{-4}$ of the mobility.

**Other scatterers.** These matter more. The estimate below takes $2\times10^{14}$ unpaired ions per cm$^3$ and rough phonon parameters. The ions are treated in the Born approximation, which is only rough for them: the effective Bohr radius $\kappa/m$ is 64 Å, and $k$ times this radius is about 0.7 at $E=k_BT$. The separate mobilities are:

| Scatterer | Mobility at 50 K (cm$^2$/Vs) |
|---|---|
| Dipoles | $5.9\times10^4$ |
| Unpaired ions | $4\times10^5$ |
| Acoustic phonons | $6\times10^5$ |
| Polar optical phonons (band-bottom estimate) | $9\times10^6$ |

Adding these four rates at each energy gives $4.3\times10^4$ cm$^2$/Vs, 26 % below the dipole value. The local temperature exponent becomes 0.35 instead of 0.50, at fixed electron and ion densities. Even here the dipole law is visibly altered. The list leaves out piezoelectric scattering, which can occur in crystals without an inversion centre, such as GaAs. With a piezoelectric constant of 0.16 C/m$^2$ and elastic constants typical of GaAs it would alone give about $5.5\times10^5$ cm$^2$/Vs (the mobility varies as the inverse square of the piezoelectric constant), and including it would lower the total to about $4.0\times10^4$ cm$^2$/Vs and the exponent to about 0.3.

**The real case.** The assumption most easily broken is nearly complete pairing. At fixed screening length and in the Born approximation, about $1.2\times10^{15}$ unpaired ions per cm$^3$, 0.6 % of the pair density, would alone give the same mobility as all the dipoles. Random placement does not produce such pairing. The expected number of acceptors within 10 Å of a given donor is $\frac{4\pi}3(10)^3\times2\times10^{-7}\approx8\times10^{-4}$. Some mechanism must therefore bring the ions together, and Coulomb attraction between mobile ions is not enough at this pair length. The binding energy at 10 Å is only 0.12 eV. In mass-action equilibrium, counting separations of 10 to 20 Å as pairs, about 1 % of the ions are paired at 1000 K and about 11 % at 300 K. Only $2\times10^{14}$ unpaired ions per cm$^3$ would require ions still mobile near 60 K. Closer pairs bind more strongly but have a smaller $p$. The ion density chosen here is therefore an idealization. Discrete pair directions in a crystal are less serious. If cubic-equivalent directions are equally populated, symmetry still gives $\langle p_ip_j\rangle=\delta_{ij}p^2/3$, and (1) is unchanged. A preferred direction makes the scattering anisotropic. With a net polarization, the interference terms dropped in part (a) no longer vanish through the orientations alone; away from $\mathbf q=0$ they still average out if the positions are uncorrelated, but not in general otherwise.

The remaining digits are in the numerical output.

## Computed results

```
mass = 0.1 m_e, dielectric constant = 12.0
pair length = 10.0 angstrom, dipole = 10.0 e angstrom
dipole density = 2.0e+17 cm^-3, temperature = 50.0 K
thermal energy kBT = 0.004309 eV
wave number at E=kBT = 0.010634 1/angstrom
momentum relaxation time at E=kBT = 2.2107 ps
momentum rate at E=kBT = 0.4523 1/ps
total rate, angles above 10.0 deg = 1.1037 1/ps
total rate, angles above 1.0 deg = 2.1447 1/ps
total rate, angles above 0.1 deg = 3.1862 1/ps
total rate, angles above 0.01 deg = 4.2278 1/ps
harmonic rates times tau, l=1..4 = 1.0000 1.5000 1.8333 2.0833
dipole mobility at 25.0 K = 41366 cm^2/Vs
dipole mobility at 50.0 K = 58500 cm^2/Vs
dipole mobility at 100.0 K = 82731 cm^2/Vs
temperature exponent, dipoles only = 0.500000
random-orientation average of cos^2 (sampled) = 0.3342
same sites, aligned dipoles = 36.63
dipole strength beta = 0.3150, critical = 1.2786
all-order/Born transfer ratio at beta=0.01 = 0.99886
all-order/Born transfer ratio at example beta = 1.02229
its shift from lmax 16 to 24 = -4.3e-05
total cross-section growth l=10 to 20, in Born transfer units = 0.6688
harmonic-number prediction of that growth = 0.6688
electron density = 1.0e+14 cm^-3
Debye length = 1690.4 angstrom
screened total rate / momentum rate 1/tau = 3.0830
mobility change, screening = +0.553 %
mobility change, finite pair length = +0.340 %
mobility change, beyond Born = -2.180 %
mobility change, degeneracy = +0.0192 %
mobility change, nonparabolic band (gap 1.5 eV) = -2.726 %
k times mean free path at E=kBT = 28.94
mobility share of carriers with that product < 1 = 1.84e-04
unpaired ion density = 2.0e+14 cm^-3
ion-only mobility = 3.585e+05 cm^2/Vs
ion density matching the dipoles = 1.23e+15 cm^-3
deformation potential = 8.0 eV, elastic constant = 0.9 eV/angstrom^3
acoustic-phonon mobility = 6.398e+05 cm^2/Vs
optical phonon = 0.036 eV, high-frequency dielectric constant = 10.5
polar-optical mobility estimate = 9.34e+06 cm^2/Vs
mobility with all four scatterers = 43150 cm^2/Vs
local temperature exponent, all four = 0.3549
```
